# Driscoll-Healy weights on the equiangular sphere grid, compared with Gauss-Legendre latitudes: test program

```python
"""Driscoll-Healy quadrature on the sphere.

Result under test: for a function with spherical-harmonic degrees l < L, the
grid theta_j = pi*j/(2L), phi_k = pi*k/L (j,k = 0..2L-1) with latitude weights
  w_j = (2/L) sin(theta_j) sum_{r=0}^{L-1} sin((2r+1) theta_j)/(2r+1)
returns every coefficient f_lm exactly. L Gauss-Legendre rings do the same.
Symbols: L band limit, N = 2L, theta colatitude, phi longitude,
Y_lm = Theta_lm(theta) exp(i m phi), orthonormal, Condon-Shortley phase.
All quantities are dimensionless; printed angles are in degrees.
"""
import numpy as np
from math import comb, factorial, pi, sqrt, tan
from scipy.integrate import quad
from scipy.special import eval_legendre, lpmv, sici


def equiangular_rule(L):
    theta = pi * np.arange(2 * L) / (2 * L)
    odd = np.arange(1, 2 * L, 2)
    series = (np.sin(np.outer(theta, odd)) / odd).sum(axis=1)
    return theta, (2 / L) * np.sin(theta) * series


def gauss_rule(L):
    x, w = np.polynomial.legendre.leggauss(L)
    return np.arccos(x[::-1]), w[::-1]


def theta_part(l, m, theta):
    a = abs(m)
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - a) / factorial(l + a))
    sign = (-1) ** a if m < 0 else 1
    return sign * norm * lpmv(a, l, np.cos(theta))


def synthesize(coef, theta, n_phi):
    phi = 2 * pi * np.arange(n_phi) / n_phi
    f = np.zeros((len(theta), n_phi), complex)
    for (l, m), c in coef.items():
        f += c * np.outer(theta_part(l, m, theta), np.exp(1j * m * phi))
    return f


def ring_transform(f, m):
    n_phi = f.shape[1]
    phi = 2 * pi * np.arange(n_phi) / n_phi
    return (2 * pi / n_phi) * (f @ np.exp(-1j * m * phi))


def analyse(f, theta, w, L):
    out = {}
    for m in range(-L + 1, L):
        ring = ring_transform(f, m)
        for l in range(abs(m), L):
            out[l, m] = np.sum(w * ring * theta_part(l, m, theta))
    return out


def max_difference(a, b):
    return max(abs(a[key] - b[key]) for key in a)


rng = np.random.default_rng(7)


def random_coefficients(degrees):
    return {(l, m): complex(*rng.normal(size=2))
            for l in degrees for m in range(-l, l + 1)}


# Discrete sine orthogonality on the interior nodes
N = 24
k = np.arange(1, N)
S = np.sin(np.outer(k, k) * pi / N)
assert np.allclose(S @ S.T, N / 2 * np.eye(N - 1), atol=1e-11)

# Weights against a direct solution of the moment equations, pole included
for L in (1, 2, 5, 12):
    theta, w = equiangular_rule(L)
    n = np.arange(2 * L)
    moments = [quad(lambda t, q=q: np.cos(q * t) * np.sin(t), 0, pi,
                    epsabs=1e-13, limit=200)[0] for q in n]
    solved = np.linalg.solve(np.cos(np.outer(n, theta)), moments)
    assert np.allclose(solved, w, atol=1e-10)
    assert abs(solved[0]) < 1e-10

# Integral form of the sine series, and positivity of interior weights
for angle in (0.1, 0.7, 1.5, 2.6):
    series = sum(np.sin((2 * r + 1) * angle) / (2 * r + 1) for r in range(6))
    integral = quad(lambda t: np.sin(12 * t) / (2 * np.sin(t)), 0, angle)[0]
    assert abs(series - integral) < 1e-9
for L in range(1, 65):
    assert equiangular_rule(L)[1][1:].min() > 0

# First failing degree, and the sum of the naive weights
for L in (1, 2, 4, 12):
    theta, w = equiangular_rule(L)
    N = 2 * L
    for degree in range(N):
        value = np.sum(w * eval_legendre(degree, np.cos(theta)))
        assert abs(value - 2 * (degree == 0)) < 1e-12
    value = np.sum(w * eval_legendre(N, np.cos(theta)))
    assert abs(value + 4 * N / (N**2 - 1) * comb(2 * N, N) / 4**N) < 1e-12
    naive_sum = np.sum(pi / N * np.sin(theta))
    assert abs(naive_sum - pi / N / tan(pi / (2 * N))) < 1e-12

# Hand-sized example: f = 1 + 2 cos(theta) + 3 sin(theta) cos(phi), L = 2
theta, w = equiangular_rule(2)
phi = pi * np.arange(4) / 2
f = (1 + 2 * np.cos(theta)[:, None]
     + 3 * np.sin(theta)[:, None] * np.cos(phi)[None, :])
found = analyse(f, theta, w, 2)
expected = {(0, 0): sqrt(4 * pi), (1, 0): 2 * sqrt(4 * pi / 3),
            (1, 1): -3 * sqrt(2 * pi / 3), (1, -1): 3 * sqrt(2 * pi / 3)}
assert max_difference(expected, found) < 1e-12
naive_w = pi / 4 * np.sin(theta)
naive = analyse(f, theta, naive_w, 2)
assert abs(naive[0, 0] - expected[0, 0]) > 0.1
print("L=2 example, f = 1 + 2 cos(theta) + 3 sin(theta) cos(phi)")
print("theta/deg   weight    naive weight   mean of f on ring")
for t, a, b, mean in zip(theta, w, naive_w, f.mean(axis=1)):
    print(f"{np.degrees(t):8.2f} {a:10.6f} {b:12.6f} {mean:14.6f}")
print(f"sum of weights {w.sum():.6f}, of naive weights {naive_w.sum():.6f}")
for key in ((0, 0), (1, 0), (1, 1), (1, -1)):
    print(f"f_lm for (l,m)={key}: grid {found[key].real:.6f}, "
          f"analytic {expected[key]:.6f}, naive {naive[key].real:.6f}")

# Weights for L = 4 on both kinds of latitude
theta, w = equiangular_rule(4)
print("L=4 equiangular: theta/deg, weight, naive weight")
for t, a in zip(theta, w):
    print(f"{np.degrees(t):8.2f} {a:10.6f} {pi / 8 * np.sin(t):10.6f}")
print("L=4 Gauss-Legendre: theta/deg, weight")
for t, a in zip(*gauss_rule(4)):
    print(f"{np.degrees(t):8.3f} {a:10.6f}")
theta, w = equiangular_rule(4)
p8 = np.sum(w * eval_legendre(8, np.cos(theta)))
print(f"L=4 equiangular rule applied to P_8 (true integral 0): {p8:.6f}")

# Weight ratio beside the pole and at the equator for large L
theta, w = equiangular_rule(64)
ratio = w[1:] / (pi / 128 * np.sin(theta[1:]))
gibbs = 2 * sici(pi)[0] / pi
assert abs(ratio[0] - gibbs) < 1e-3 and abs(ratio[63] - 1) < 0.01
print(f"L=64 weight/naive: first ring {ratio[0]:.5f}, "
      f"equator {ratio[63]:.5f}; limit 2Si(pi)/pi {gibbs:.5f}")

# Recovery of random coefficients and minimal counts, L = 12
L = 12
N = 2 * L
truth = random_coefficients(range(L))


def recovery_error(rule, n_phi):
    theta, w = rule
    return max_difference(
        truth, analyse(synthesize(truth, theta, n_phi), theta, w, L))


equi, gauss = equiangular_rule(L), gauss_rule(L)
err_equi = recovery_error(equi, N)
err_gauss = recovery_error(gauss, N)
err_few_rings = recovery_error(gauss_rule(L - 1), N)
err_few_phi = recovery_error(gauss, N - 2)
assert max(err_equi, err_gauss) < 1e-11
assert max(recovery_error(equi, N - 1), recovery_error(gauss, N - 1)) < 1e-11
assert err_few_rings > 1e-2 and err_few_phi > 1e-2
print("L=12, largest coefficient error for random coefficients:")
print(f"  equiangular {N}x{N}: {err_equi:.1e}; Gauss {L}x{N}: {err_gauss:.1e}")
print(f"  Gauss {L-1} rings: {err_few_rings:.3f}; "
      f"Gauss {N-2} longitudes: {err_few_phi:.3f}")

# Contamination by degrees just above the band
top = random_coefficients([L])
leaks = []
for theta, w in (equi, gauss):
    spill = analyse(synthesize(top, theta, N), theta, w, L)
    assert max(abs(c) for c in spill.values()) < 1e-11
    above = synthesize({(L + 1, 0): 1.0}, theta, N)
    leaks.append(analyse(above, theta, w, L)[L - 1, 0].real)


def central(n):
    return comb(2 * n, n) / 4**n


leak_equi = (-2 * N / (N**2 - 1) * sqrt((2 * L + 3) * (2 * L - 1))
             * central(L + 1) * central(L - 1))
leak_gauss = -L / (L + 1) * sqrt((2 * L + 3) / (2 * L - 1))
assert abs(leaks[0] - leak_equi) < 1e-11
assert abs(leaks[1] - leak_gauss) < 1e-11
assert abs(leak_equi * pi * L / 2 + 1) < 0.05
print(f"L=12 leak of Y_13,0 into (11,0): equiangular {leaks[0]:.5f}, "
      f"Gauss {leaks[1]:.5f}; -2/(pi L) = {-2 / (pi * L):.5f}")

# L = 12 equiangular midpoint rings: least squares recovers every coefficient,
# but no quadrature rule with one weight per ring is exact, even for m = 0 alone
mid = (np.arange(L) + 0.5) * pi / L
f = synthesize(truth, mid, N)
solved = {}
for m in range(-L + 1, L):
    A = np.array([theta_part(l, m, mid) for l in range(abs(m), L)]).T
    c = np.linalg.lstsq(A, ring_transform(f, m) / (2 * pi), rcond=None)[0]
    solved.update({(l, m): c[l - abs(m)] for l in range(abs(m), L)})
err_lsq = max_difference(truth, solved)
assert err_lsq < 1e-9
V = np.array([eval_legendre(q, np.cos(mid)) for q in range(2 * L - 1)])
rhs = np.zeros(2 * L - 1)
rhs[0] = 2
best = np.linalg.lstsq(V, rhs, rcond=None)[0]
misfit = np.linalg.norm(V @ best - rhs)
assert misfit > 1e-3
print(f"L=12, {L} midpoint rings: least-squares error {err_lsq:.1e}, "
      f"best-weight moment misfit {misfit:.4f}")

# Sample counts taken from the rules themselves; the full equiangular count
# includes the single point at the pole 2L times
print("L, coefficients, equiangular, without pole, Gauss, ratio, ratio no pole")
for L in (2, 4, 12, 64, 256):
    w_equi, w_gauss = equiangular_rule(L)[1], gauss_rule(L)[1]
    full = len(w_equi) * 2 * L
    kept = np.count_nonzero(w_equi) * 2 * L
    few = len(w_gauss) * 2 * L
    print(f"{L:4d} {L*L:7d} {full:8d} {kept:8d} {few:8d} "
          f"{full / few:7.3f} {kept / few:7.3f}")

print("OK")
```

Running it gives:

```
L=2 example, f = 1 + 2 cos(theta) + 3 sin(theta) cos(phi)
theta/deg   weight    naive weight   mean of f on ring
    0.00   0.000000     0.000000       3.000000
   45.00   0.666667     0.555360       2.414214
   90.00   0.666667     0.785398       1.000000
  135.00   0.666667     0.555360      -0.414214
sum of weights 2.000000, of naive weights 1.896119
f_lm for (l,m)=(0, 0): grid 3.544908, analytic 3.544908, naive 3.360783
f_lm for (l,m)=(1, 0): grid 4.093307, analytic 4.093307, naive 3.409891
f_lm for (l,m)=(1, 1): grid -4.341608, analytic -4.341608, naive -4.365785
f_lm for (l,m)=(1, -1): grid 4.341608, analytic 4.341608, naive 4.365785
L=4 equiangular: theta/deg, weight, naive weight
    0.00   0.000000   0.000000
   22.50   0.177965   0.150279
   45.00   0.247619   0.277680
   67.50   0.393464   0.362807
   90.00   0.361905   0.392699
  112.50   0.393464   0.362807
  135.00   0.247619   0.277680
  157.50   0.177965   0.150279
L=4 Gauss-Legendre: theta/deg, weight
  30.556   0.347855
  70.124   0.652145
 109.876   0.652145
 149.444   0.347855
L=4 equiangular rule applied to P_8 (true integral 0): -0.099749
L=64 weight/naive: first ring 1.17900, equator 0.99503; limit 2Si(pi)/pi 1.17898
L=12, largest coefficient error for random coefficients:
  equiangular 24x24: 9.1e-15; Gauss 12x24: 8.8e-15
  Gauss 11 rings: 1.183; Gauss 22 longitudes: 1.529
L=12 leak of Y_13,0 into (11,0): equiangular -0.05422, Gauss -1.00013; -2/(pi L) = -0.05305
L=12, 12 midpoint rings: least-squares error 9.3e-15, best-weight moment misfit 0.1953
L, coefficients, equiangular, without pole, Gauss, ratio, ratio no pole
   2       4       16       12        8   2.000   1.500
   4      16       64       56       32   2.000   1.750
  12     144      576      552      288   2.000   1.917
  64    4096    16384    16256     8192   2.000   1.984
 256   65536   262144   261632   131072   2.000   1.996
OK
```
